# Can the average electrostatic potential of an infinite crystal be computed from its bulk charge density?

**Question.** I want to place the bands of a crystal relative to the vacuum level. For a periodic charge density, Poisson's equation gives each Fourier coefficient of the potential as $\rho_{\mathbf G}/(\varepsilon_0G^2)$, but at $\mathbf G=0$ this reads $0/0$. I have also met the formula $-\frac{1}{6\varepsilon_0\Omega}\int r^2\rho\,d^3r$ for a solid made of neutral atoms. It looks like a bulk formula for the missing number. Where does it come from, is it a bulk property, and what does it give for silicon assembled from neutral atoms?

---

**Answer.** The bulk density alone does not fix the average. The formula belongs to a finite crystal assembled from specified units, and that choice of units also specifies the surface. Below I derive the formula, change the units without changing the interior, and then evaluate both cases for a silicon-like model.

## Premises and conventions

I use SI units and $e>0$. The charge density $\rho$ contains nuclei and electrons, and $\phi$ is the electrostatic potential, so an electron has potential energy $-e\phi$.

1. The crystal is a slab with normal $z$, periodic in $x$ and $y$ with cell area $A$. The potential tends to zero far outside both faces.
2. The slab is a stack of $N$ identical layers with spacing $d$. Each layer repeats one unit of density $\rho_u$ laterally, once per area $A$. The volume per unit is $\Omega=Ad$.
3. Each unit is neutral and has no dipole along $z$:
$$\int\rho_u\,d^3r=0,\qquad \int z\,\rho_u\,d^3r=0 .$$
4. The unit's density is confined to a finite region or falls off at least exponentially.

The quantity sought is $\langle\phi\rangle$, the average of $\phi$ over one period deep inside the slab. Since the vacuum potential is zero, $\langle\phi\rangle$ is already the difference between crystal and vacuum.

## Step 1: reduce the problem to one dimension

Average Poisson's equation $\nabla^2\phi=-\rho/\varepsilon_0$ over the lateral cell. The terms $\partial_x^2\phi$ and $\partial_y^2\phi$ integrate to zero because $\phi$ is laterally periodic. The planar averages therefore obey
$$\bar\phi''(z)=-\frac{\bar\rho(z)}{\varepsilon_0}.$$

Summing a unit over all lateral translations and integrating over one lateral cell is the same as integrating one unit over the whole plane. Hence
$$\bar\rho(z)=\sum_{n=1}^{N}\lambda(z-nd),\qquad \lambda(z)=\frac1A\iint\rho_u\,dx\,dy .$$

Premise 3 becomes $\int\lambda\,dz=0$ and $\int z\lambda\,dz=0$.

## Step 2: the potential of one layer

Let $f$ be the planar-averaged potential of the layer at $z=0$, with $f$ and $f'$ zero at $z\to-\infty$. Integrating $f''=-\lambda/\varepsilon_0$ once and twice gives
$$f'(z)=-\frac1{\varepsilon_0}\int_{-\infty}^{z}\lambda(z')\,dz',\qquad
f(z)=-\frac1{\varepsilon_0}\int_{-\infty}^{z}(z-z')\lambda(z')\,dz'.$$

As $z\to+\infty$, neutrality makes $f'$ vanish. Neutrality and the absence of a dipole together make $f$ vanish. A layer thus leaves the vacuum on both its sides at the same potential, zero. For a confined density, $f$ is zero outside the layer. For an exponentially decaying density, $f$ decays exponentially too.

## Step 3: the area under that potential

Integrate by parts twice. The boundary terms $zf$ and $z^2f'/2$ vanish at both ends by Step 2:
$$\int f\,dz=-\int zf'\,dz=\frac12\int z^2f''\,dz=-\frac1{2\varepsilon_0}\int z^2\lambda\,dz .$$

Restoring the definition of $\lambda$,
$$\int f\,dz=-\frac{1}{2\varepsilon_0A}\int z^2\rho_u\,d^3r .$$

Although the layer produces no potential outside itself, the area under its potential is set by its second moment.

## Step 4: stack the layers

The sum $\sum_n f(z-nd)$ solves the equation of Step 1 and vanishes on both sides. Two such solutions differ by a linear function of $z$ that vanishes at both ends, which is zero. So $\bar\phi(z)=\sum_n f(z-nd)$.

Average it over a window of width $d$ starting at $z_0$:
$$\frac1d\int_{z_0}^{z_0+d}\bar\phi\,dz
=\frac1d\sum_{n=1}^{N}\int_{z_0-nd}^{z_0-(n-1)d}f(u)\,du
=\frac1d\int_{z_0-Nd}^{z_0}f(u)\,du .$$

The windows seen by successive layers join into one interval. Deep inside a thick slab this interval covers the whole of $f$ if the layer is confined. With exponential tails, the missing part tends to zero as the distance to both faces grows. Using Step 3 and $\Omega=Ad$,
$$\boxed{\;\langle\phi\rangle=-\frac{1}{2\varepsilon_0\Omega}\int z^2\rho_u\,d^3r\;}\tag{1}$$

For a spherical unit centred at the origin, $x^2$, $y^2$ and $z^2$ have equal moments, each one third of the moment of $r^2$:
$$\boxed{\;\langle\phi\rangle=-\frac{1}{6\varepsilon_0\Omega}\int r^2\rho_u\,d^3r\;}\tag{2}$$

The origin does not matter. Replacing $z$ by $z+c$ adds $2c\int z\rho_u\,d^3r+c^2\int\rho_u\,d^3r$, which is zero by premise 3. If a unit contains several neutral spherical atoms, their second moments, each taken about its own nucleus, therefore add.

## Step 5: the same interior from different units

Let $\mathbf t$ be a lattice translation that carries one layer into the next, so that $t_z=d$. Take any localised charge density $g(\mathbf r)$ with total charge $q$, and define new units
$$\rho_u'(\mathbf r)=\rho_u(\mathbf r)+g(\mathbf r-\mathbf t)+g(\mathbf r+\mathbf t)-2g(\mathbf r).$$

The added charge is $q+q-2q=0$. With $m_1=\int zg\,d^3r$, the added dipole is $(m_1+qd)+(m_1-qd)-2m_1=0$. The new units are as admissible as the old ones. Their second moment changes by
$$\int\left[(z+d)^2+(z-d)^2-2z^2\right]g\,d^3r=2qd^2 .$$

Now stack them. At an interior layer position, the two neighbours each contribute $+g$ and the layer itself contributes $-2g$, so the interior density is unchanged. Yet equation (1) gives
$$\Delta\langle\phi\rangle=-\frac{qd^2}{\varepsilon_0\Omega}=-\frac{qd}{\varepsilon_0A}.\tag{3}$$

Since $q$ may have either sign and any size, the same interior charge density is compatible with any value of $\langle\phi\rangle$. An infinite crystal has an interior and no faces, so its average potential relative to vacuum is undefined.

## Step 6: where the difference resides

The cancellation in Step 5 fails at the ends of the stack. At the lower face, a charge $+q$ per area $A$ remains at layer position 0 and $-q$ at position 1. The upper face is the mirror arrangement. The new units have added a dipole layer to each face.

More generally, let two slabs share the same interior density. Their planar-averaged densities then differ by a term $s_L(z)$ near the lower face and a term $s_R(z)$ near the upper one. Let each term be neutral, and let their dipoles cancel so that both vacua stay at zero. Applying the double integral of Step 2 to $s_L$, at a point above it, gives
$$\Delta\langle\phi\rangle=\frac1{\varepsilon_0}\int z\,s_L(z)\,dz .\tag{4}$$

For the faces of Step 5, the integral is $-qd/A$, which reproduces equation (3). A choice of units fixes $\langle\phi\rangle$ because it fixes the charge at the faces.

## Step 7: what this says about $\mathbf G=0$

Define $\rho_u(\mathbf q)=\int\rho_u e^{-i\mathbf q\cdot\mathbf r}\,d^3r$. For a periodic interior with one unit per primitive cell, the coefficients at $\mathbf G\neq0$ are
$$\phi_{\mathbf G}=\frac{\rho_u(\mathbf G)}{\varepsilon_0\Omega G^2}.$$

The change of units in Step 5 multiplies the transform of $g$ by $2\cos(\mathbf G\cdot\mathbf t)-2$. This vanishes at each reciprocal-lattice vector, so these coefficients do not depend on the units.

At $\mathbf G=0$, approach the origin along a unit vector $\hat{\mathbf n}$, with $\mathbf q=q_n\hat{\mathbf n}$. For a neutral unit without a dipole along $\hat{\mathbf n}$, the expansion of the exponential starts at second order:
$$\lim_{q_n\to0}\frac{\rho_u(q_n\hat{\mathbf n})}{\varepsilon_0\Omega q_n^2}
=-\frac1{2\varepsilon_0\Omega}\int(\hat{\mathbf n}\cdot\mathbf r)^2\rho_u\,d^3r .$$

This is equation (1) for a slab with normal $\hat{\mathbf n}$. The limit depends on the units and, if their second moments are anisotropic, on the direction of the faces as well. Setting the $\mathbf G=0$ coefficient to zero therefore chooses a reference for the potential and leaves the vacuum level unspecified.

## Step 8: consequence for band alignment

Join crystal 1, below, to crystal 2, above, each stacked from its own neutral, dipole-free units. Write $M_i=\int z^2\rho_{u,i}\,d^3r$, and let $s_I(z)$ be any further neutral charge at the interface. Deep inside each crystal, the units contribute their own value of equation (1). The interface charge adds a step by the argument of equation (4):
$$\langle\phi\rangle_2-\langle\phi\rangle_1
=-\frac1{2\varepsilon_0}\left(\frac{M_2}{\Omega_2}-\frac{M_1}{\Omega_1}\right)
+\frac1{\varepsilon_0}\int z\,s_I(z)\,dz .$$

Suppose each band edge is known relative to the average of $-e\phi$ in its own crystal. The band offset is then the difference of those two energies plus $-e(\langle\phi\rangle_2-\langle\phi\rangle_1)$. The second part requires the charge at the interface, which the two interior densities do not supply.

## Numerical illustration: silicon from neutral atoms

Take a model crystal with silicon's diamond structure and nuclear charge number 14. Its lattice parameter is an assumed 5.4 Å. Each atom is a point nucleus surrounded by two spherical Gaussian electron clouds, also assumed:

- an inner cloud of $N_c=$ 10 electrons with standard deviation $\sigma_c=$ 0.15 Å along each axis;
- an outer cloud of $N_v=$ 4 electrons with standard deviation $\sigma_v=$ 0.8 Å along each axis.

The crystal density is the sum of these atomic densities. The results below are therefore those of the model.

**Units are whole atoms.** The cubic cell holds eight atoms, so $\Omega=a^3/8=$ 19.7 Å³ per atom. The nucleus sits at $r=0$ and contributes nothing to the second moment. A Gaussian cloud has $\int r^2n\,d^3r=3N\sigma^2$, and its charge is negative. Equation (2) becomes
$$\langle\phi\rangle_{\rm atoms}=\frac{e}{2\varepsilon_0\Omega}\left(N_c\sigma_c^2+N_v\sigma_v^2\right).$$

The bracket is 2.79 Å², which gives

$$\langle\phi\rangle_{\rm atoms}=$$ **12.8 V**.

The sign is positive because the electrons lie outside the nucleus. The outer cloud supplies 91.9 percent of the value.

**Units are slices of the same crystal.** For a (001) slab, the atomic layers are spaced by $d=a/4=$ 1.35 Å, with one atom per area $A=a^2/2$. Since the atoms are spherical, all layers have the same planar average, and Steps 2 to 4 apply with this $d$ and $A$.

Now keep the interior density as it is, but end the crystal abruptly at planes midway between atomic layers. Each unit is one slice, $|z|<d/2$, around an atomic layer. It is neutral because it contains one full period of the planar average. It has no dipole along $z$ because that average is symmetric about the layer.

Let $\lambda_e(z)$ be the number of electrons per unit length along $z$ in one atom:
$$\lambda_e(z)=\sum_{i=c,v}\frac{N_i}{\sqrt{2\pi}\,\sigma_i}\,e^{-z^2/2\sigma_i^2}.$$

The slice also contains the tails of atoms centred in other layers, so equation (1) gives
$$\langle\phi\rangle_{\rm slices}=\frac{e}{2\varepsilon_0\Omega}\int_{-d/2}^{d/2}z^2\sum_{m=-\infty}^{\infty}\lambda_e(z-md)\,dz .$$

The integral is 0.832 Å², and the average potential is **3.82 V**.

**Check from the surface.** The two slabs differ in their faces. In the slab of atoms, electron tails extend beyond the last midway plane. In the sliced slab, the same number of electrons lies just inside it. With $u$ the distance from that plane, equation (4) gives the difference as
$$\langle\phi\rangle_{\rm atoms}-\langle\phi\rangle_{\rm slices}
=\frac{2e}{\varepsilon_0A}\int_0^\infty u\sum_{k=0}^{\infty}\lambda_e\!\left(u+(k+\tfrac12)d\right)du .$$

The factor 2 counts the electrons added outside and their mirror image removed inside. This surface integral evaluates to 8.98 V, equal to the difference between the two averages above. The interior is the same in both slabs, so the whole difference comes from the surface dipole.